# Why slow optical-phonon decay heats electrons in GaN: a program that tests the result

```python
# Hot-phonon bottleneck: electrons -> LO modes -> lattice, as coupled balances.
# Result under test: at fixed power per electron P the steady state obeys
#   n P = hw [N(Te) - N(TL)] * sum_q 1/(tau_e(q) + tau_LO),  TL = T0 + R n d P,
# so a long LO lifetime tau_LO heats the electrons (Te), not the lattice (TL).
# N(T): Bose occupation at the LO energy hw; tau_e(q): electron-mode exchange
# time for Maxwell electrons and unscreened Froehlich coupling; n: density;
# d: layer thickness; R: area thermal resistance; T0: heat-sink temperature.
# SI units inside; s = q/q0 with hbar^2 q0^2 / 2m = hw.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

kB, hbar, e, eps0 = const.k, const.hbar, const.e, const.epsilon_0
mass = 0.20 * const.m_e
hw = 0.092 * e
omega = hw / hbar
eps_inf, eps_s = 5.3, 9.5
delta = 1 / eps_inf - 1 / eps_s
n0 = 1e24
thick = 10e-9
R_area = 2e-7
heat_cap = 3e6
T0 = 300.0
P = 50e-9
tau0 = 3e-12
q0 = np.sqrt(2 * mass * hw) / hbar

# Mode grid: Gauss-Legendre in ln(s); modes = number of modes per volume
nodes, wts = np.polynomial.legendre.leggauss(80)
lo, hi = np.log(0.05), np.log(12.0)
s_grid = np.exp(0.5 * (hi - lo) * nodes + 0.5 * (hi + lo))
modes = q0**3 / (2 * np.pi**2) * s_grid**3 * wts * 0.5 * (hi - lo)


def bose(T):
    return 1 / np.expm1(hw / (kB * T))


def exchange_rate(Te, n=n0, scale=1.0, s=s_grid):
    """1/tau_e(q) from the derived formula."""
    x = hw / (kB * Te)
    pref = np.sqrt(np.pi / 2) * e**2 * omega * delta * n * np.sqrt(mass)
    pref /= eps0 * hbar * (s * q0)**3 * np.sqrt(kB * Te)
    return scale * pref * -np.expm1(-x) * np.exp(-x * (1 - s**2)**2 / (4 * s**2))


def loss(Te, TL, tau, n=n0, scale=1.0):
    """Steady energy loss per electron, W."""
    r = exchange_rate(Te, n, scale)
    return hw * (bose(Te) - bose(TL)) * np.sum(modes * r / (1 + r * tau)) / n


def electron_temperature(TL, tau, n=n0):
    return brentq(lambda T: loss(T, TL, tau, n) - P, TL, 3000.0)


def bottleneck_share(Te, tau, n=n0):
    r = exchange_rate(Te, n)
    flow = modes * r / (1 + r * tau)
    return np.sum(flow * r * tau / (1 + r * tau)) / np.sum(flow)


# --- Diatomic chain: diagonalize a ring and compare the band-top ratio
def chain_ratio(m_a, m_b, cells=40):
    size = 2 * cells
    m_list = np.tile([m_a, m_b], cells)
    dyn = np.zeros((size, size))
    for i in range(size):
        j = (i + 1) % size
        dyn[i, i] += 1 / m_list[i]
        dyn[j, j] += 1 / m_list[j]
        dyn[i, j] -= 1 / np.sqrt(m_list[i] * m_list[j])
        dyn[j, i] -= 1 / np.sqrt(m_list[i] * m_list[j])
    w2 = np.linalg.eigvalsh(dyn)
    return np.sqrt(w2[-1] / w2[cells - 1])


m_Ga, m_N, m_As = 69.723, 14.007, 74.922
ratio_GaN = chain_ratio(m_Ga, m_N)
ratio_GaAs = chain_ratio(m_Ga, m_As)
assert abs(ratio_GaN - np.sqrt(1 + m_Ga / m_N)) < 1e-8
assert abs(ratio_GaAs - np.sqrt(1 + m_As / m_Ga)) < 1e-8
assert ratio_GaN > 2 > ratio_GaAs

# --- Golden rule by direct integration over electron states for one mode
T_test, s_test, N_test = 700.0, 0.8, 0.1
x_test = hw / (kB * T_test)
Nc = 2 * (mass * kB * T_test / (2 * np.pi * hbar**2))**1.5
kz = np.linspace(-7, 7, 14001)[:, None]
kp = np.linspace(0, 7, 351)[None, :]
f_low = n0 / Nc * np.exp(-x_test * (kz**2 + kp**2))
f_high = n0 / Nc * np.exp(-x_test * ((kz + s_test)**2 + kp**2))
width = 0.01  # Gaussian width of the energy delta function, units of hw
mismatch = (kz + s_test)**2 - kz**2 - 1
delta_fn = np.exp(-0.5 * (mismatch / width)**2) / (width * np.sqrt(2 * np.pi))
integrand = (f_high * (N_test + 1) - f_low * N_test) * delta_fn * 2 * np.pi * kp
integral = integrand.sum() * (kz[1, 0] - kz[0, 0]) * (kp[0, 1] - kp[0, 0])
coupling_sq = e**2 * hw * delta / (2 * eps0 * (s_test * q0)**2)  # |M|^2 * volume
rate_direct = (2 * np.pi / hbar * coupling_sq * 2 / (8 * np.pi**3)
               * q0**3 / hw * integral)
rate_formula = (bose(T_test) - N_test) * exchange_rate(T_test, s=s_test)
# tolerance covers the finite width of the delta function
assert abs(rate_direct / rate_formula - 1) < 5e-3

# --- Cold-phonon loss from single-electron emission and absorption rates
G0 = e**2 * omega * delta * mass / (4 * np.pi * eps0 * hbar**2 * q0)
TL_test = 400.0


def maxwell(k):  # distribution of k/q0
    return 4 / np.sqrt(np.pi) * x_test**1.5 * k**2 * np.exp(-x_test * k**2)


emit = quad(lambda k: maxwell(k) * G0 * 2 * np.arccosh(k) / k, 1, 9)[0]
absorb = quad(lambda k: maxwell(k) * G0 * 2 * np.arcsinh(k) / k, 1e-9, 9)[0]
loss_electron = hw * (emit * (bose(TL_test) + 1) - absorb * bose(TL_test))
loss_modes = loss(T_test, TL_test, 0.0)
assert abs(loss_electron / loss_modes - 1) < 1e-4
emission_time = 1 / (G0 * 2 * np.arccosh(np.sqrt(2)) / np.sqrt(2))


# --- Mode grid against adaptive quadrature with hot phonons
def hot_integrand(s):
    r = exchange_rate(T_test, s=s)
    return s**2 * r / (1 + r * tau0)


hot_quad = quad(hot_integrand, 0.05, 12, limit=300, points=[0.3, 1, 3])[0]
hot_quad *= hw * (bose(T_test) - bose(TL_test)) * q0**3 / (2 * np.pi**2) / n0
assert abs(hot_quad / loss(T_test, TL_test, tau0) - 1) < 1e-4

# --- Steady state of the worked example
TL = T0 + R_area * n0 * thick * P
Te = electron_temperature(TL, tau0)
Te_cold = electron_temperature(TL, 0.0)
rate = exchange_rate(Te)
fill = rate * tau0 / (1 + rate * tau0)
N_modes = bose(TL) + (bose(Te) - bose(TL)) * fill
top = int(np.argmax(N_modes))
T_mode = hw / (kB * np.log(1 + 1 / N_modes[top]))
active = np.sum(modes * fill) / n0
share = bottleneck_share(Te, tau0)

# --- Sensitivities by finite differences
h = 1e-3
slope_tau = (np.log(loss(Te, TL, tau0 * np.exp(h)))
             - np.log(loss(Te, TL, tau0 * np.exp(-h)))) / (2 * h)
slope_coupling = (np.log(loss(Te, TL, tau0, scale=np.exp(h)))
                  - np.log(loss(Te, TL, tau0, scale=np.exp(-h)))) / (2 * h)
assert abs(slope_tau + share) < 1e-5
assert abs(slope_coupling - (1 - share)) < 1e-5


# --- Time integration of the three balances (time in ps)
def balances(t, y, tau):
    Te_t, N_t, TL_t = y[0], y[1:-1], y[-1]
    to_modes = (bose(Te_t) - N_t) * exchange_rate(Te_t)
    to_lattice = (N_t - bose(TL_t)) / tau
    dTe = (P - hw * np.sum(modes * to_modes) / n0) / (1.5 * kB)
    dTL = (hw * np.sum(modes * to_lattice)
           - (TL_t - T0) / (R_area * thick)) / heat_cap
    return 1e-12 * np.concatenate(([dTe], to_modes - to_lattice, [dTL]))


times = np.array([0.03, 0.1, 0.3, 1.0, 3.0, 10.0, 100.0, 2e5])
start = np.concatenate(([T0], np.full(len(s_grid), bose(T0)), [T0]))


def switch_on(tau):
    sol = solve_ivp(balances, (0, times[-1]), start, method="BDF", args=(tau,),
                    t_eval=times, rtol=1e-7, atol=1e-9)
    assert sol.success
    return sol.y


run = switch_on(tau0)
run_short = switch_on(0.3e-12)
assert abs(run[0, -1] - Te) < 0.05 and abs(run[-1, -1] - TL) < 0.05
assert np.max(np.abs(run[1:-1, -1] - N_modes)) < 1e-4
assert abs(run_short[-1, -1] - run[-1, -1]) < 0.05
assert abs(run_short[0, -1] - electron_temperature(TL, 0.3e-12)) < 0.05
assert run[0, -1] > run_short[0, -1] + 5
# after 100 ps electrons and modes should follow the slowly warming lattice
Te_follow = electron_temperature(run[-1, 6], tau0)
assert abs(run[0, 6] - Te_follow) < 0.01 * (Te_follow - T0)

# --- Sweeps at the same power per electron and the same lattice temperature
taus = [0.0, 0.3e-12, 1e-12, 3e-12, 10e-12]
Te_taus = [electron_temperature(TL, t) for t in taus]
densities = [1e22, 1e23, 1e24]
Te_dens = [electron_temperature(TL, tau0, n) for n in densities]
assert np.all(np.diff(Te_taus) > 0) and np.all(np.diff(Te_dens) > 0)

plasmon = hbar * np.sqrt(n0 * e**2 / (eps0 * eps_inf * mass))
q_screen = np.sqrt(n0 * e**2 / (eps0 * eps_inf * kB * Te))
Nc_Te = 2 * (mass * kB * Te / (2 * np.pi * hbar**2))**1.5

print(f"Inputs: m = {mass/const.m_e:.2f} m_e, LO energy = {hw/e*1e3:.0f} meV")
print(f"eps_inf = {eps_inf}, eps_s = {eps_s}, n = {n0*1e-6:.0e} cm^-3")
print(f"d = {thick*1e9:.0f} nm, R = {R_area:.0e} m^2 K/W, T0 = {T0:.0f} K")
print(f"C = {heat_cap:.0e} J/(m^3 K), R C d = {R_area*heat_cap*thick*1e9:.1f} ns")
print(f"P = {P*1e9:.0f} nW per electron, tau_LO = {tau0*1e12:.0f} ps")
print(f"heat flux = {P*n0*thick:.2e} W/m^2")
print(f"chain optical/acoustic top: Ga-N {ratio_GaN:.3f}, Ga-As {ratio_GaAs:.3f}")
print(f"q0 = {q0*1e-9:.3f} nm^-1")
print(f"spontaneous emission time at E = 2 hw: {emission_time*1e15:.1f} fs")
print(f"mode rate at {T_test:.0f} K, s = {s_test}, N_q = {N_test}:")
print(f"  direct {rate_direct*1e-12:.4f}, formula {rate_formula*1e-12:.4f} ps^-1")
print(f"cold-phonon loss at Te = {T_test:.0f} K, TL = {TL_test:.0f} K:")
print(f"  electron side {loss_electron*1e9:.3f}, mode sum {loss_modes*1e9:.3f} nW")
print(f"lattice temperature TL = {TL:.1f} K")
print(f"electron temperature Te = {Te:.1f} K; with cold LO modes {Te_cold:.1f} K")
print(f"N(TL) = {bose(TL):.4f}, N(Te) = {bose(Te):.4f}")
print(f"N(Te) with cold LO modes = {bose(Te_cold):.4f}")
print(f"hottest mode: q/q0 = {s_grid[top]:.2f}, N_q = {N_modes[top]:.4f}")
print(f"  its temperature = {T_mode:.1f} K, tau_e = {1e12/rate[top]:.3f} ps")
for s_show in (0.5, 1.0, 2.0, 3.0):
    t_show = 1 / exchange_rate(Te, s=s_show)
    print(f"tau_e at q/q0 = {s_show:.1f}: {t_show*1e12:.3g} ps")
print(f"active modes per electron M/n = {active:.2f}")
print(f"bottleneck share beta = {share:.3f}")
print(f"finite differences: dlnP/dln tau_LO = {slope_tau:.3f}")
print(f"  dlnP/dln coupling = {slope_coupling:.3f}")
relax = 1.5 * kB * (Te - TL) / P
relax_cold = 1.5 * kB * (Te_cold - TL) / P
print(f"energy relaxation time: {relax*1e12:.3f} ps, cold {relax_cold*1e12:.3f} ps")
for t, T in zip(taus, Te_taus):
    print(f"tau_LO = {t*1e12:4.1f} ps: Te = {T:.1f} K, "
          f"beta = {bottleneck_share(T, t):.3f}")
for n, T in zip(densities, Te_dens):
    print(f"n = {n*1e-6:.0e} cm^-3: Te = {T:.1f} K, "
          f"beta = {bottleneck_share(T, tau0, n):.3f}")
for i, t in enumerate(times):
    print(f"t = {t:g} ps: Te = {run[0, i]:.1f} K, "
          f"N_q = {run[1 + top, i]:.4f}, TL = {run[-1, i]:.2f} K")
print(f"time-integrated TL at tau_LO = 0.3 ps: {run_short[-1, -1]:.2f} K")
print(f"time-integrated Te at tau_LO = 0.3 ps: {run_short[0, -1]:.1f} K")
print(f"cold-mode Te at TL = T0: {electron_temperature(T0, 0.0):.1f} K")
print(f"plasmon energy = {plasmon/e*1e3:.1f} meV")
print(f"screening wavevector / q0 = {q_screen/q0:.3f}")
print(f"n/Nc at Te = {n0/Nc_Te:.3f}")
print("PASS")
```

Output:

```
Inputs: m = 0.20 m_e, LO energy = 92 meV
eps_inf = 5.3, eps_s = 9.5, n = 1e+18 cm^-3
d = 10 nm, R = 2e-07 m^2 K/W, T0 = 300 K
C = 3e+06 J/(m^3 K), R C d = 6.0 ns
P = 50 nW per electron, tau_LO = 3 ps
heat flux = 5.00e+08 W/m^2
chain optical/acoustic top: Ga-N 2.445, Ga-As 1.440
q0 = 0.695 nm^-1
spontaneous emission time at E = 2 hw: 12.7 fs
mode rate at 700 K, s = 0.8, N_q = 0.1:
  direct 1.3095, formula 1.3093 ps^-1
cold-phonon loss at Te = 700 K, TL = 400 K:
  electron side 266.355, mode sum 266.355 nW
lattice temperature TL = 400.0 K
electron temperature Te = 715.9 K; with cold LO modes 456.2 K
N(TL) = 0.0745, N(Te) = 0.2904
N(Te) with cold LO modes = 0.1066
hottest mode: q/q0 = 0.48, N_q = 0.2853
  its temperature = 709.3 K, tau_e = 0.072 ps
tau_e at q/q0 = 0.5: 0.0726 ps
tau_e at q/q0 = 1.0: 0.251 ps
tau_e at q/q0 = 2.0: 4.65 ps
tau_e at q/q0 = 3.0: 96.1 ps
active modes per electron M/n = 47.12
bottleneck share beta = 0.544
finite differences: dlnP/dln tau_LO = -0.544
  dlnP/dln coupling = 0.456
energy relaxation time: 0.131 ps, cold 0.023 ps
tau_LO =  0.0 ps: Te = 456.2 K, beta = 0.000
tau_LO =  0.3 ps: Te = 518.7 K, beta = 0.403
tau_LO =  1.0 ps: Te = 593.9 K, beta = 0.495
tau_LO =  3.0 ps: Te = 715.9 K, beta = 0.544
tau_LO = 10.0 ps: Te = 944.4 K, beta = 0.572
n = 1e+16 cm^-3: Te = 465.7 K, beta = 0.137
n = 1e+17 cm^-3: Te = 518.7 K, beta = 0.403
n = 1e+18 cm^-3: Te = 715.9 K, beta = 0.544
t = 0.03 ps: Te = 348.0 K, N_q = 0.0318, TL = 300.00 K
t = 0.1 ps: Te = 386.4 K, N_q = 0.0457, TL = 300.00 K
t = 0.3 ps: Te = 435.1 K, N_q = 0.0804, TL = 300.00 K
t = 1 ps: Te = 518.2 K, N_q = 0.1388, TL = 300.00 K
t = 3 ps: Te = 605.5 K, N_q = 0.2015, TL = 300.02 K
t = 10 ps: Te = 657.1 K, N_q = 0.2401, TL = 300.11 K
t = 100 ps: Te = 661.5 K, N_q = 0.2434, TL = 301.57 K
t = 200000 ps: Te = 715.9 K, N_q = 0.2853, TL = 400.00 K
time-integrated TL at tau_LO = 0.3 ps: 400.00 K
time-integrated Te at tau_LO = 0.3 ps: 518.7 K
cold-mode Te at TL = T0: 371.1 K
plasmon energy = 36.1 meV
screening wavevector / q0 = 0.339
n/Nc at Te = 0.121
PASS
```
